# RIXS maps from a shifted linear system and Lanczos recursion: a numerical check

```python
# RIXS map from a known ground state g, without core-hole eigenstates, tested against the
# full sum over states (SOS).
#   I(Om,w) = sum_pol sum_f |sum_n <f|T'^+|n><n|T|g>/(Om+i*Gam-E_n)|^2 L_gam(w-E_f)
#           = -(1/pi) Im sum_pol y^+ (w+i*gam-Hv)^-1 y,  y = T'^+ x,  (Om+i*Gam-Hc) x = b = T g.
# Hv: 2p6 3d5 Hamiltonian (ground energy 0); Hc: 2p5 3d6 Hamiltonian (trace removed);
# Om: incident energy from the core-hole configuration average; w: energy loss;
# Gam, gam: intermediate and final half-widths; T: 2p->3d dipole operator, radial integral 1.
# One Lanczos run on (Hc,b) gives x for all Om; its relative residual is 1/|p_k(z)|, p_k the
# Lanczos polynomial. A Lanczos continued fraction on (Hv,y) gives the loss spectrum.
# Energies in eV, I in eV^-3, XAS in eV^-1.
import time
from itertools import combinations
from math import factorial, pi, sqrt, log
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, solve_banded
from scipy.special import lpmv

F2, F4, F2pd, G1, G3, tenDq, zeta_p, Gam, gam = 8., 5., 5., 4., 2., 1., 7., 0.3, 0.1
Om = np.arange(-12, 10.001, 0.25)
loss = np.arange(-0.5, 8.001, 0.05)
tol_mid, tol_fin = 1e-8, 1e-8
norm = np.linalg.norm

# ---------- angular coefficients c^k by Gauss-Legendre quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(8)
def theta(l, m):
    a = abs(m)
    v = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)
    return v*(-1)**a if m < 0 else v
CK = {}
def ck(k, l, m, l2, m2):
    key = (k, l, m, l2, m2)
    if key not in CK:
        CK[key] = 0. if abs(m-m2) > k else sqrt(4*pi/(2*k+1))*2*pi*float(
            np.sum(wg*theta(l, m)*theta(k, m-m2)*theta(l2, m2)))
    return CK[key]

# ---------- determinant bases and operators ----------
orbs = [(l, m, s) for l in (2, 1) for m in range(-l, l+1) for s in (1, -1)]
oi = {o: i for i, o in enumerate(orbs)}
POP = np.array([bin(i).count("1") for i in range(1 << 16)])
def basis(nd, npp):
    st = np.array([sum(1 << i for i in d+p) for d in combinations(range(10), nd)
                   for p in combinations(range(10, 16), npp)])
    ix = -np.ones(1 << 16, int); ix[st] = np.arange(len(st))
    return st, ix
val, cor = basis(5, 6), basis(6, 5)
def build(terms, src, dst):
    R, C, D = [], [], []
    for coef, ops in terms:
        st = src[0].copy(); sg = np.ones(len(st)); ok = np.ones(len(st), bool)
        for i, dag in reversed(ops):
            ok &= ((st >> i) & 1) == (0 if dag else 1)
            sg *= 1-2*(POP[st & ((1 << i)-1)] & 1)
            st ^= 1 << i
        ok &= dst[1][st] >= 0
        R.append(dst[1][st[ok]]); C.append(np.nonzero(ok)[0]); D.append(coef*sg[ok])
    return sp.csr_matrix((np.concatenate(D), (np.concatenate(R), np.concatenate(C))),
                         shape=(len(dst[0]), len(src[0])))
RK = {(2, 2, 2, 2): {2: F2, 4: F4}, (1, 2, 1, 2): {2: F2pd}, (2, 1, 2, 1): {2: F2pd},
      (1, 2, 2, 1): {1: G1, 3: G3}, (2, 1, 1, 2): {1: G1, 3: G3}}
def coul(a, b, c, d):
    (la, ma, sa), (lb, mb, sb), (lc, mc, sc), (ld, md, sd) = (orbs[i] for i in (a, b, c, d))
    if sa != sc or sb != sd or ma+mb != mc+md:
        return 0.
    return sum(R*ck(k, la, ma, lc, mc)*ck(k, ld, md, lb, mb)
               for k, R in RK.get((la, lb, lc, ld), {}).items())
t_dd, t_pd = [], []
for a, b_ in combinations(range(16), 2):
    for c, d in combinations(range(16), 2):
        v = coul(a, b_, c, d)-coul(a, b_, d, c)
        if abs(v) > 1e-13:
            (t_dd if b_ < 10 else t_pd).append((v, [(a, 1), (b_, 1), (d, 0), (c, 0)]))
one = lambda v, o1, o2: (v, [(oi[o1], 1), (oi[o2], 0)])
up = lambda l, m: sqrt(l*(l+1)-m*(m+1))
Dq = tenDq/10
t_cf = [one(Dq*{0: 6, 1: -4, 2: 1}[abs(m)], (2, m, s), (2, m, s)) for m in range(-2, 3) for s in (1, -1)]
t_cf += [one(5*Dq, (2, m, s), (2, -m, s)) for m in (2, -2) for s in (1, -1)]
t_so = [one(zeta_p*m*s/2, (1, m, s), (1, m, s)) for m in (-1, 1) for s in (1, -1)]
for m in (-1, 0):
    t_so += [one(zeta_p*up(1, m)/2, (1, m+1, -1), (1, m, 1)), one(zeta_p*up(1, m)/2, (1, m, 1), (1, m+1, -1))]
t_Sp = [one(1., (l, m, 1), (l, m, -1)) for l in (1, 2) for m in range(-l, l+1)]
t_Sz = [one(o[2]/2, o, o) for o in orbs]
t_Jp = t_Sp+[one(up(l, m), (l, m+1, s), (l, m, s)) for l in (1, 2) for m in range(-l, l) for s in (1, -1)]
Tq = {q: build([one(ck(1, 2, m+q, 1, m), (2, m+q, s), (1, m, s)) for m in (-1, 0, 1) for s in (1, -1)],
               val, cor) for q in (-1, 0, 1)}
Tx, Ty, Tz = (Tq[-1]-Tq[1])/sqrt(2), (Tq[-1]+Tq[1])/sqrt(2), Tq[0]
Tout = [Ty, Tz]
def clean(M):
    M = sp.csr_matrix(M); M.data[abs(M.data) < 1e-12] = 0; M.eliminate_zeros(); return M
Nv, Nc = len(val[0]), len(cor[0])
pd_v = build(t_pd, val, val)
Hv = build(t_dd+t_cf, val, val)+pd_v
g = np.zeros(Nv); g[val[1][sum(1 << i for i in (0, 2, 4, 6, 8, 10, 11, 12, 13, 14, 15))]] = 1
Hv = clean(Hv-(g@(Hv@g))*sp.identity(Nv))
Hso = build(t_so, cor, cor)
Hat = build(t_dd+t_pd, cor, cor)+Hso
Hc = Hat+build(t_cf, cor, cor)
Hc = clean(Hc-Hc.diagonal().mean()*sp.identity(Nc))
b = Tx@g; nb = norm(b)

# ---------- model checks ----------
Jc, Jv = build(t_Jp, cor, cor), build(t_Jp, val, val)
assert abs(Hc-Hc.T).max() < 1e-11 and abs(Hv-Hv.T).max() < 1e-11
assert abs(Hat@Jc-Jc@Hat).max() < 1e-10
assert abs((Jc+Jc.T)@Tx-Tx@(Jv+Jv.T)).max() < 1e-12
assert abs(pd_v+5*(2*G1/5+9*G3/35)*sp.identity(Nv)).max() < 1e-11
assert abs(nb**2-2/3) < 1e-12 and norm(Hv@g) < 1e-11

# ---------- sum over states ----------
t0 = time.perf_counter()
En, Vn = eigh(Hc.toarray()); Ef, Vf = eigh(Hv.toarray())
bn = Vn.T@b
Mfn = [Vf.T@(T.T@Vn) for T in Tout]
Lor = gam/pi/((loss[:, None]-Ef[None, :])**2+gam**2)
zs = Om+1j*Gam
prop = bn[:, None]/(zs[None, :]-En[:, None])
wts = sum(abs(M@prop)**2 for M in Mfn)
I_sos = (Lor@wts).T
t_sos = time.perf_counter()-t0
xas_sos = (bn[:, None]**2*Gam/pi/((Om[None, :]-En[:, None])**2+Gam**2)).sum(0)
B, C = F2/49-5*F4/441, 35*F4/441
assert np.sum(abs(Ef) < 1e-9) == 6 and Ef[0] > -1e-9
for e, deg in ((10*B+5*C, 12), (17*B+5*C, 8), (22*B+7*C, 4)):
    assert np.sum(abs(Ef-e) < 1e-9) >= deg

# ---------- Krylov algorithm ----------
def lanczos(mv, v, kmax, reorth=False, z=None, tol=0.):
    Q = np.zeros((kmax+1, len(v)), v.dtype); Q[0] = v/norm(v)
    al, be, hist, logr, t = [], [], [], 0., 1.
    for j in range(kmax):
        bp = be[-1] if j else 0.
        w = mv(Q[j])-bp*Q[j-1]
        a = np.vdot(Q[j], w).real; w = w-a*Q[j]
        if reorth:
            w = w-Q[:j+1].T@(Q[:j+1]@w.conj()).conj()
        bt = max(norm(w), 1e-200); Q[j+1] = w/bt
        al.append(a); be.append(bt)
        if z is not None:
            t = (z-a-bp/t)/bt; logr = logr-np.log(abs(t)); hist.append(logr)
            if logr.max() < log(tol):
                break
    return np.array(al), np.array(be), Q[:len(al)+1], np.array(hist)
def coeffs(al, be, z, k):
    ab = np.zeros((3, k), complex); ab[0, 1:] = -be[:k-1]; ab[1] = z-al[:k]; ab[2, :-1] = -be[:k-1]
    e = np.zeros(k, complex); e[0] = 1
    return solve_banded((1, 1), ab, e)
def loss_spectra(H, Y, ze, tol, mmax):
    n0 = norm(Y, axis=0); q = Y/n0; qo = np.zeros_like(q); bp = np.zeros(Y.shape[1])
    t = np.ones((Y.shape[1], len(ze)), complex); logr = np.zeros(t.shape); A, Bt = [], []
    for j in range(mmax):
        w = H@q-bp*qo
        a = np.sum(q.conj()*w, 0).real; w -= a*q
        bt = np.maximum(norm(w, axis=0), 1e-200)
        t = (ze[None, :]-a[:, None]-bp[:, None]/t)/bt[:, None]; logr -= np.log(abs(t))
        A.append(a); Bt.append(bt); qo, q, bp = q, w/bt, bt
        if 2*logr.max() < log(tol):
            break
    G = np.zeros_like(t)
    for a, bt in zip(A[::-1], Bt[::-1]):
        G = 1/(ze[None, :]-a[:, None]-(bt**2)[:, None]*G)
    return -(n0**2)[:, None]*G.imag/pi, len(A)
t0 = time.perf_counter()
al, be, Q, hist = lanczos(lambda v: Hc@v, b, 2500, False, zs, tol_mid)
K = len(al)
Cz = nb*np.array([coeffs(al, be, z, K) for z in zs]).T
Wp = [T.T@Q[:K].T for T in Tout]
Y = np.hstack([W@Cz for W in Wp])
Icol, mfin = loss_spectra(Hv, Y, loss+1j*gam, tol_fin, 1500)
I_kry = Icol[:len(Om)]+Icol[len(Om):]
t_kry = time.perf_counter()-t0
assert K < 2500 and mfin < 1500
map_err = abs(I_kry-I_sos).max()/I_sos.max()
assert map_err < 1e-6
X = Q[:K].T@Cz
assert (norm(b[:, None]-(X*zs-Hc@X), axis=0)/nb).max() < 1.1*tol_mid
assert abs(-nb*Cz[0].imag/pi-xas_sos).max() < 1e-6*xas_sos.max()
assert abs(Gam/pi*norm(X, axis=0)**2-xas_sos).max() < 1e-6*xas_sos.max()
orth = abs(Q[:K]@Q[:K].T-np.eye(K)).max()
assert orth > 1e-4
k_each = np.array([np.argmax(hist[:, i] < log(tol_mid))+1 for i in range(len(Om))])
i3 = int(np.argmax(xas_sos)); i2 = int(np.argmax(np.where(Om > Om[i3]+6, xas_sos, 0)))
z3 = zs[i3]; x3 = Vn@prop[:, i3]

# residual formula without reorthogonalisation, a posteriori and Chebyshev bounds
def rho(z, lo, hi):
    xi = (z-(lo+hi)/2)/((hi-lo)/2)
    return abs(xi+np.sqrt(xi-1)*np.sqrt(xi+1))
for k in (20, 60, K//2, K):
    xk = nb*Q[:k].T@coeffs(al, be, z3, k)
    assert abs(norm(b-(z3*xk-Hc@xk))/nb-np.exp(hist[k-1, i3])) < 1e-10
alr, ber, Qr, histr = lanczos(lambda v: Hc@v, b, 900, True, zs, tol_mid)
r3 = rho(z3, En[0], En[-1]); rows = []
for k in (20, 60, 120):
    err = norm(x3-nb*Qr[:k].T@coeffs(alr, ber, z3, k))*Gam/nb
    res, che = np.exp(histr[k-1, i3]), 4/(r3**k-r3**-k)
    assert err <= res+1e-12 and err <= che
    rows.append((k, err, res, che))
k_bound = int(np.ceil(log(4/tol_mid)/np.log(rho(zs, En[0], En[-1])).min()))

# rate ln(rho) and size independence on uniform spectra of width 20 eV
zu = np.array([0.5j, 1.0j, 6+0.5j]); ku = []
for N in (2000, 8000):
    lam = np.linspace(-10, 10, N)
    h = lanczos(lambda v: lam*v, np.ones(N), 300, True, zu, 1e-5)[3]
    slope = (h[99]-h[199])/100; ku.append(len(h))
    assert np.all(abs(slope/np.log(rho(zu, -10, 10))-1) < 0.02)
assert abs(ku[0]-ku[1]) <= 3 and max(ku) < 300
# termination at the number of distinct levels
rng = np.random.default_rng(0); U = np.linalg.qr(rng.normal(size=(60, 60)))[0]
Hd = U@np.diag(np.repeat([-1., 0., 1.5, 3.], 15))@U.T
bd = lanczos(lambda v: Hd@v, rng.normal(size=60), 4, True)[1]
assert bd[3] < 1e-10 and bd[:3].min() > 0.1

# final-state Lanczos: moments and quadratic error identity
y = Ty.T@x3; yf = abs(Vf.T@y)**2; ny2 = yf.sum()
a4, b4, _, _ = lanczos(lambda v: Hv@v, y, 4, True)
T4 = np.diag(a4)+np.diag(b4[:3], 1)+np.diag(b4[:3], -1)
for p in range(9):
    ex, qd = yf@Ef**p, ny2*np.linalg.matrix_power(T4, p)[0, 0]
    assert abs(ex-qd-(ny2*np.prod(b4)**2 if p == 8 else 0)) < 1e-10*ex
assert ny2*np.prod(b4)**2 > 1e-6*(yf@Ef**8)
a8, b8, Q8, _ = lanczos(lambda v: Hv@v, y, 8, True)
qf = abs(Vf.T@Q8[8])**2
for ze in (0.5+1j*gam, 3.0+1j*gam, 5.0+1j*gam):
    c8 = coeffs(a8, b8, ze, 8); Gx = np.sum(yf/(ze-Ef))
    assert abs(Gx-ny2*c8[0]-ny2*(b8[7]*c8[7])**2*np.sum(qf/(ze-Ef))) < 1e-9*ny2
    assert abs(Gx-ny2*c8[0]) <= ny2*abs(b8[7]*c8[7])**2/gam
# propagation of an unconverged intermediate vector
yk = Wp[0][:, :40]@(nb*coeffs(al, be, z3, 40)); dy = norm(y-yk)
Tn = norm(Ty.toarray(), 2)
dsq = abs(np.sqrt(Lor@yf)-np.sqrt(Lor@abs(Vf.T@yk)**2)).max()
assert 1e-8 < dsq <= dy/sqrt(pi*gam) and dy <= Tn*nb*np.exp(hist[39, i3])/Gam

# truncated sum over states against truncated Krylov at the L3 maximum
ref = I_sos[i3]
cum = Lor@sum(abs(np.cumsum(M*prop[:, i3], axis=1))**2 for M in Mfn)
e_n = abs(cum-ref[:, None]).max(0)/ref.max()
n1 = np.nonzero(e_n > 0.01)[0][-1]+2
cut = (Om[i3]+Om[i2])/2; ncut = int(np.sum(En < cut))
VW = [(Vf.T@W).astype(complex) for W in Wp]; e_k = []
for k in range(2, K+1):
    c = nb*coeffs(al, be, z3, k)
    e_k.append(abs(Lor@sum(abs(M[:, :k]@c)**2 for M in VW)-ref).max()/ref.max())
k1 = np.nonzero(np.array(e_k) > 0.01)[0][-1]+3
assert k1 < n1

# dd lines need the core spin-orbit coupling
H0 = Hc-Hso
a0, b0, Q0, _ = lanczos(lambda v: H0@v, b, 2500, False, np.array([z3]), 1e-10)
inel = lambda yy: np.sum(abs(Vf[:, 6:].T@yy)**2)/norm(yy)**2
f0 = inel(Tx.T@(Q0[:-1].T@coeffs(a0, b0, z3, len(a0)))); f1 = inel(Tx.T@x3)
assert f0 < 1e-12 and f1 > 1e-3
Sp, Sz = build(t_Sp, val, val), build(t_Sz, val, val)
s2 = np.sum(Vf*((Sp.T@Sp+Sz@Sz+Sz)@Vf), 0); mult = np.rint(np.sqrt(1+4*s2)).astype(int)
assert abs(s2-(mult**2-1)/4).max() < 1e-7
groups = np.split(np.arange(Nv), np.nonzero(np.diff(Ef) > 1e-7)[0]+1)
w3 = wts[:, i3]; top = sorted(sorted(groups, key=lambda G: -w3[G].sum())[:6], key=lambda G: G[0])

# operation counts
nO, nw, nT = len(Om), len(loss), sum(T.nnz for T in Tout)
fl_cub = 10/3*(Nc**3+Nv**3)
fl_rest = 2*Nc**2+2*nT*Nc+2*2*Nv**2*Nc+2*nO*4*Nv*Nc+2*nO*nw*Nv
fl_mid = K*(2*Hc.nnz+9*Nc+2*nT)+nO*K*40+2*nO*4*Nv*K
fl_fin = 2*nO*mfin*(4*Hv.nnz+18*Nv+30*nw)

print(f"F2dd={F2} F4dd={F4} F2pd={F2pd} G1={G1} G3={G3} eV")
print(f"10Dq={tenDq} zeta_2p={zeta_p} Gamma={Gam} gamma={gam} eV")
print(f"Racah B={B:.5f} C={C:.5f} eV")
print(f"10B+5C={10*B+5*C:.4f} 17B+5C={17*B+5*C:.4f} 22B+7C={22*B+7*C:.4f} eV")
print(f"Nv={Nv} Nc={Nc} nnz(Hv)={Hv.nnz} nnz(Hc)={Hc.nnz} nnz(Ty)+nnz(Tz)={nT}")
print(f"distinct levels: Hv {len(groups)}, Hc {np.sum(np.diff(En) > 1e-7)+1}")
print(f"Hc spectrum {En[0]:.3f} to {En[-1]:.3f} eV, W={En[-1]-En[0]:.3f} eV; Hv 0 to {Ef[-1]:.3f} eV")
print(f"grid: {nO} Om from {Om[0]} to {Om[-1]} eV, {nw} losses from {loss[0]} to {loss[-1]:.1f} eV")
print(f"|b|^2={nb**2:.6f}, |Ty|_2={Tn:.4f}")
print(f"XAS maxima on the Om grid: L3 Om={Om[i3]:.2f} eV ({xas_sos[i3]:.4f} /eV), L2 Om={Om[i2]:.2f} eV ({xas_sos[i2]:.4f} /eV)")
print(f"tolerances: residual {tol_mid:g}, final 1/|p_m|^2 {tol_fin:g}")
print(f"intermediate steps, all Om at once: plain {K}, reorthogonalised {len(alr)}")
print(f"steps if each Om is solved alone: sum {k_each.sum()}, at L3 {k_each[i3]}, at L2 {k_each[i2]}")
print(f"Chebyshev bound on steps (worst Om): {k_bound}; ln rho at L3 = {log(r3):.5f}")
print(f"loss of orthogonality, plain run: {orth:.2e}")
for k, err, res, che in rows:
    print(f"L3, k={k}: Gam|dx|/|b|={err:.2e} residual={res:.2e} Chebyshev={che:.2e}")
print(f"final Lanczos steps m={mfin}; max map error / max I = {map_err:.2e}")
print(f"max I = {I_sos.max():.5f} eV^-3")
print("uniform W=20 eV, z=0.5i,1i,6+0.5i eV: slope", np.round(slope, 4),
      "ln rho", np.round(np.log(rho(zu, -10, 10)), 4))
print(f"uniform: steps to residual 1e-5: N=2000 {ku[0]}, N=8000 {ku[1]}")
print(f"k=40 at L3, pol y: |dy|={dy:.3e} /eV, max d sqrt(I)={dsq:.3e}, bound={dy/sqrt(pi*gam):.3e} eV^-1.5")
print(f"1% at L3: lowest {n1} eigenstates (up to {En[n1-1]:.2f} eV) or {k1} Lanczos steps")
print(f"SOS cut at {cut:.3f} eV keeps {ncut} states, error {e_n[ncut-1]:.2%}")
print(f"inelastic fraction, x in x out: zeta_2p=0 {f0:.1e}, zeta_2p={zeta_p} {f1:.4f}")
print(f"L3 total weight |y|^2 (y+z) = {w3.sum():.5f} eV^-2")
print("L3 fractions 2S+1=6,4,2:", " ".join(f"{w3[mult == s].sum()/w3.sum():.4f}" for s in (6, 4, 2)))
for G in top:
    print(f"  line {abs(Ef[G].mean()):.4f} eV, 2S+1={mult[G[0]]}, degeneracy {len(G)}, fraction {w3[G].sum()/w3.sum():.4f}")
for wv in (0.0, 2.0, 3.0, 4.0, 5.0):
    j = int(np.argmin(abs(loss-wv)))
    print(f"  I(L3, w={wv:.1f} eV): SOS {I_sos[i3, j]:.7f} Krylov {I_kry[i3, j]:.7f} eV^-3")
print(f"flops SOS: cubic {fl_cub:.2e}, rest {fl_rest:.2e}, total {fl_cub+fl_rest:.2e}")
print(f"flops SOS cubic term with four blocks: {fl_cub/16:.2e}")
print(f"flops Krylov: intermediate {fl_mid:.2e}, final {fl_fin:.2e}, total {fl_mid+fl_fin:.2e}")
print(f"flop ratio SOS/Krylov = {(fl_cub+fl_rest)/(fl_mid+fl_fin):.1f}")
print(f"numbers to store if each Lanczos vector is projected at once: SOS Nc^2={Nc**2}, Krylov 2*Nv*K={2*Nv*K}")
print(f"wall time: SOS {t_sos:.2f} s, Krylov {t_kry:.2f} s")
print("success")
```

Output:

```
F2dd=8.0 F4dd=5.0 F2pd=5.0 G1=4.0 G3=2.0 eV
10Dq=1.0 zeta_2p=7.0 Gamma=0.3 gamma=0.1 eV
Racah B=0.10658 C=0.39683 eV
10B+5C=3.0499 17B+5C=3.7959 22B+7C=5.1224 eV
Nv=252 Nc=1260 nnz(Hv)=1970 nnz(Hc)=18996 nnz(Ty)+nnz(Tz)=2268
distinct levels: Hv 42, Hc 420
Hc spectrum -8.906 to 15.145 eV, W=24.051 eV; Hv 0 to 10.855 eV
grid: 89 Om from -12.0 to 10.0 eV, 171 losses from -0.5 to 8.0 eV
|b|^2=0.666667, |Ty|_2=1.0646
XAS maxima on the Om grid: L3 Om=-7.00 eV (0.2659 /eV), L2 Om=5.25 eV (0.0647 /eV)
tolerances: residual 1e-08, final 1/|p_m|^2 1e-08
intermediate steps, all Om at once: plain 455, reorthogonalised 392
steps if each Om is solved alone: sum 24303, at L3 214, at L2 376
Chebyshev bound on steps (worst Om): 795; ln rho at L3 = 0.04604
loss of orthogonality, plain run: 5.72e-01
L3, k=20: Gam|dx|/|b|=1.71e-01 residual=6.84e-01 Chebyshev=1.89e+00
L3, k=60: Gam|dx|/|b|=1.93e-02 residual=8.25e-02 Chebyshev=2.54e-01
L3, k=120: Gam|dx|/|b|=9.55e-05 residual=3.06e-04 Chebyshev=1.59e-02
final Lanczos steps m=56; max map error / max I = 3.46e-10
max I = 0.87637 eV^-3
uniform W=20 eV, z=0.5i,1i,6+0.5i eV: slope [0.05   0.0998 0.0624] ln rho [0.05   0.0998 0.0624]
uniform: steps to residual 1e-5: N=2000 241, N=8000 242
k=40 at L3, pol y: |dy|=2.720e-02 /eV, max d sqrt(I)=5.895e-03, bound=4.853e-02 eV^-1.5
1% at L3: lowest 217 eigenstates (up to -5.42 eV) or 71 Lanczos steps
SOS cut at -0.875 eV keeps 726 states, error 0.80%
inelastic fraction, x in x out: zeta_2p=0 2.3e-30, zeta_2p=7.0 0.0367
L3 total weight |y|^2 (y+z) = 0.33124 eV^-2
L3 fractions 2S+1=6,4,2: 0.8310 0.1592 0.0097
  line 0.0000 eV, 2S+1=6, degeneracy 6, fraction 0.8310
  line 2.3162 eV, 2S+1=4, degeneracy 12, fraction 0.0241
  line 2.8039 eV, 2S+1=4, degeneracy 12, fraction 0.0196
  line 3.0499 eV, 2S+1=4, degeneracy 12, fraction 0.0158
  line 3.5585 eV, 2S+1=4, degeneracy 12, fraction 0.0383
  line 4.1414 eV, 2S+1=4, degeneracy 12, fraction 0.0238
  I(L3, w=0.0 eV): SOS 0.8763730 Krylov 0.8763730 eV^-3
  I(L3, w=2.0 eV): SOS 0.0052748 Krylov 0.0052748 eV^-3
  I(L3, w=3.0 eV): SOS 0.0218631 Krylov 0.0218631 eV^-3
  I(L3, w=4.0 eV): SOS 0.0151809 Krylov 0.0151809 eV^-3
  I(L3, w=5.0 eV): SOS 0.0049185 Krylov 0.0049185 eV^-3
flops SOS: cubic 6.72e+09, rest 5.63e+08, total 7.28e+09
flops SOS cubic term with four blocks: 4.20e+08
flops Krylov: intermediate 1.08e+08, final 1.75e+08, total 2.83e+08
flop ratio SOS/Krylov = 25.8
numbers to store if each Lanczos vector is projected at once: SOS Nc^2=1587600, Krylov 2*Nv*K=229320
wall time: SOS 0.81 s, Krylov 0.11 s
success
```
